# Surface-diffusion lifetime of a metallic filament

A metal filament through an oxide can lower its interface area by breaking into separate pieces. Atoms that diffuse along its side wall carry out this change. This tutorial derives the growth rate of a neck, the time it sets for a filament of radius $r$, and the dependence of that time on the compliance current $I_c$.

## Premises and conventions

1. The filament is a continuum with the axisymmetric profile $R(z,t)$, where $z$ runs along its axis. At first $R$ is close to a constant $r$.
2. The metal–oxide interface has a constant, isotropic free energy $\gamma$ per area. The oxide yields to the moving interface without storing energy.
3. Metal moves by diffusion along this interface alone, with diffusivity $D_s$ and $\nu$ mobile atoms per area. Each atom occupies the volume $\Omega$ in the filament.
4. During storage the temperature $T$ is uniform, and no voltage is applied.
5. The filament has length $L$, equal to the oxide thickness. It meets both flat electrodes at right angles, and no atoms cross its ends.

The curvature $K$ is the sum of the two principal curvatures, counted positive for a cylinder of metal. The wave number of a disturbance is $k=2\pi/\lambda$, and $k_B$ is the Boltzmann constant.

## Step 1: from curvature to atomic flux

Move a patch of interface of area $dA$ outward by $\delta n$. Its area grows by $K\,\delta n\,dA$, which costs the free energy $\gamma K\,\delta n\,dA$. The added volume $\delta n\,dA$ holds $\delta n\,dA/\Omega$ atoms. The chemical potential per atom is therefore

$$\mu=\mu_0+\gamma\Omega K .$$

Let $s$ be the arc length along the profile. By the Nernst–Einstein relation, the atoms drift with mean velocity $-(D_s/k_BT)\,\partial\mu/\partial s$. Multiplication by $\nu$ gives the flux, in atoms per unit length of circumference and unit time:

$$J=-\frac{D_s\nu\gamma\Omega}{k_BT}\frac{\partial K}{\partial s}.$$

## Step 2: from flux to the motion of the wall

A ring of the wall has circumference $2\pi R$ and width $ds$. Conservation of atoms in the ring gives its outward normal velocity:

$$v_n=-\frac{\Omega}{R}\frac{\partial (RJ)}{\partial s}
=\frac{B}{R}\frac{\partial}{\partial s}\left(R\frac{\partial K}{\partial s}\right),
\qquad B=\frac{D_s\gamma\nu\Omega^2}{k_BT}.$$

Write $R'=\partial R/\partial z$ and $w=\sqrt{1+R'^2}$. Then $ds=w\,dz$, and the radial speed at fixed $z$ is $\partial R/\partial t=w\,v_n$. Hence

$$\frac{\partial R}{\partial t}=\frac{B}{R}\frac{\partial}{\partial z}\left(\frac{R}{w}\frac{\partial K}{\partial z}\right),
\qquad K=\frac{1}{Rw}-\frac{R''}{w^3}.$$

The first term of $K$ is the curvature around the circumference. The second is the curvature along the profile.

## Step 3: growth rate of a small disturbance

Insert $R=r+a(t)\cos kz$ and keep terms of first order in $a$. Since $w=1$ to this order,

$$K=\frac1r-\frac{a}{r^2}\cos kz+ak^2\cos kz
=\frac1r+\frac{a}{r^2}\left(k^2r^2-1\right)\cos kz .$$

The derivative $\partial K/\partial z$ is already of first order, so the factors $R$ in the equation of motion can be replaced by $r$:

$$\frac{\partial R}{\partial t}=B\frac{\partial^2K}{\partial z^2}
=\frac{Bk^2}{r^2}\left(1-k^2r^2\right)a\cos kz .$$

The left side is $\dot a\cos kz$. The amplitude thus obeys $\dot a=\sigma a$ with

$$\boxed{\sigma=\frac{B}{r^4}\,q^2\left(1-q^2\right),\qquad q=kr .}$$

The two terms have opposite effects. A neck has a smaller circumference, so its circumferential curvature is higher and drives atoms out of it. The curvature along the profile is lower at the neck and draws atoms in. The first effect wins for $q<1$, that is, for $\lambda>2\pi r$.

## Step 4: the fastest disturbance

Completing the square gives

$$q^2(1-q^2)=\frac14-\left(q^2-\frac12\right)^2 .$$

The maximum is $1/4$, at $q=1/\sqrt2$. The corresponding wavelength and growth time are

$$\lambda_m=2\sqrt2\,\pi r,\qquad \tau_m=\frac{1}{\sigma_{\max}}=\frac{4r^4}{B}.$$

Numerically, $\lambda_m/r$ is 8.89. In terms of the diameter $d=2r$, the time is $\tau_m=d^4/(4B)$.

## Step 5: the electrodes select the wavelengths

Right-angle contact requires $R'=0$ at $z=0$ and $z=L$. Zero flux requires $\partial K/\partial z=0$ there. The function $\cos kz$ meets both conditions if $kL=n\pi$, with $n=1,2,3,\dots$ The case $n=0$ would change the metal volume to first order and is excluded. The growth time of a mode with $q_n<1$ is

$$\tau_n=\frac{r^4}{B\,q_n^2(1-q_n^2)},\qquad q_n=\frac{n\pi r}{L}.$$

Step 4 shows that $\tau_n\ge\tau_m$ for every growing mode. If $r>L/\pi$, then $q_n>1$ for all $n$, and every small axisymmetric disturbance decays.

## Step 6: from growth time to lifetime

Let the initial disturbance have amplitude $a_0>0$ in the fastest allowed mode, with growth time $\tau_*$. Define the lifetime $t_f$ by extending the linear law $a=a_0e^{t/\tau_*}$ until $a=r$, where the narrowest radius $r-a$ reaches zero:

$$t_f=\tau_*\ln\frac{r}{a_0}.$$

The $d^4$ law does not depend on this extrapolation. In the full equation of Step 2, enlarge all lengths by a factor $c$. The curvature falls by $c$, and the two derivatives along $z$ contribute $c^{-2}$, so the radial speed falls by $c^3$. The distance to be covered grows by $c$, and every stage of the evolution takes $c^4$ times as long. Filaments of the same shape, with equal $L/r$ and $a_0/r$, therefore have pinch-off times proportional to $d^4$ at equal $B$.

## Step 7: from radius to compliance current

Assume that the filament obeys Ohm's law with resistivity $\rho$, and that its growth ends when it carries $I_c$ at the voltage $V_c$. Its resistance is $\rho L/(\pi r^2)$, so

$$r^2=\frac{\rho L I_c}{\pi V_c},\qquad
\boxed{\tau_m=\frac{4r^4}{B}=\frac{4\rho^2L^2}{\pi^2V_c^2B}\,I_c^2 .}$$

At fixed $\rho$, $L$, $V_c$ and $B$, the time $\tau_m$ scales as $I_c^2$. This is the scaling of the shortest possible growth time. At fixed $L$, the allowed values $q_n$ shift with $r$, so $\tau_*$ follows from the formula of Step 5.

The stability condition $r>L/\pi$ also becomes a condition on the current:

$$I_c>\frac{V_cL}{\pi\rho}.$$

## Numerical illustration

Take a model metal filament with the geometry of a copper filament in an Al$_2$O$_3$ film. The film is 10 nm thick, the compliance current is 0.1 mA and the storage temperature is 358 K. The remaining parameters are assumed, so the resulting times belong to the model:

| Assumed parameter | Value |
|---|---|
| Voltage at the end of growth, $V_c$ | 0.3 V |
| Resistivity, $\rho$ | 1000 Ω nm |
| Interface energy, $\gamma$ | 1.5 J/m² |
| Atomic volume, $\Omega$ | 0.012 nm³ |
| Interface diffusivity at $T$, $D_s$ | 10⁻²⁴ m²/s |
| Initial relative amplitude, $a_0/r$ | 0.1 |

The density of mobile atoms is assumed to be $\nu=\Omega^{-2/3}$, which gives 19.1 nm⁻².

**Radius.** Step 7 gives $r$ = 1.03 nm.

**Transport coefficient.** Step 2 gives $B$ = 8.34 × 10⁻⁷ nm⁴/s.

**Shortest growth time.** Step 4 gives $\tau_m$ = 5.40 × 10⁶ s, or 62.5 days.

**Allowed modes.** The values of $q_n^2(1-q_n^2)$ are 0.0938 for $n=1$, 0.243 for $n=2$ and 0.0542 for $n=3$. Modes with $n\ge4$ have $q_n>1$ and decay. The fastest mode is $n=2$, which places the neck halfway between the electrodes for $a_0>0$. Its growth time is $\tau_2$ = 64.2 days.

**Lifetime.** Step 6 gives

$$t_f=\tau_2\ln\frac{r}{a_0},$$

which is 148 days.

**Doubled compliance current.** With $2I_c$ and the same film, $\tau_m$ grows by a factor of 4. The fastest allowed mode changes to $n=1$, and the lifetime at the same $a_0/r$ grows by a factor of 5.88. Above a compliance current of 0.955 mA, small axisymmetric disturbances of this model filament no longer grow.